**A cold wall caps precursor delivery**

For a saturated source and an efficient, initially dry cold wall, the program tests \(F=F_c\min[p_s/(P_s-p_s),\,p_c/(P_c-p_c)]\). Here \(F_c\) is the carrier molar flow, \(p_s\) and \(p_c\) are the saturation pressures at source and wall, and \(P_s\) and \(P_c\) are the total pressures there. It asserts agreement of this law with direct minimization of the Gibbs energy, at equal and at unequal total pressures. It also compares the lowest Graetz mode with a finite-volume solution for the tube, and follows dry and wet walls in time. With a 350 K wall at 50 Torr, the ideal cap is 23.1 µmol/min, while a 380 K source evaporates 164 µmol/min. In the dilute-vapour model, heating the source from 360 to 380 K raises delivery by 0.008 % through a 20 cm cold section and by 107 % through a 2 cm one. The output also sizes the warming of a wall at uniform temperature, filling of the bore by evenly spread liquid, the barrier to fog formation and the effect of finite vapour fraction. Condensation is in fact concentrated near the inlet. About 73 % of the liquid lands in the first 2 cm, which would fill in about 13 min, against 93 min for an even spread. The heat is released there too, so a wall that conducts poorly along its length stays cooler downstream and delivery rises less than for a uniform wall.

## Check in Python

```python
"""
Result under test: a carrier gas saturated with precursor at source temperature
T_s, then passed over an efficient, initially dry cold wall at T_c, delivers
    F = F_c * min( p_s/(P_s-p_s), p_c/(P_c-p_c) ),
so heating the source beyond the onset of condensation does not raise delivery.
F_c: carrier molar flow; p_s, p_c: saturation pressures at T_s and T_c;
P_s, P_c: total pressures at source and cold wall.
A wall of finite length L passes a fraction phi of the excess partial pressure,
phi ~ A1*exp(-mu1*zeta), zeta = pi*D*L/Q (D diffusivity, Q volume flow).
Model parameters are round values, roughly like a hafnium alkylamide liquid.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import hyp1f1

R = const.R
kB = const.k
torr = const.torr

# Model inputs
dH = 70e3                 # J/mol, enthalpy of vaporization
T_ref, p_ref = 360.0, 1.0 # K, Torr
P = 50.0                  # Torr, total pressure
sccm = 50.0
T_cold, T_hot = 350.0, 380.0
L_long, L_short = 0.20, 0.02   # m
radius = 2.5e-3                # m
D_atm = 0.05e-4                # m^2/s at 1 atm, precursor in carrier
alpha_atm = 0.28e-4            # m^2/s at 1 atm, heat in carrier
viscosity = 2.0e-5             # Pa s
carrier_mass = 0.028           # kg/mol
liquid_volume = 3.0e-4         # m^3/mol
surface_tension = 0.025        # N/m

F_mol_s = sccm * 1e-6 / 60 * const.atm / (R * 273.15)
F_c = F_mol_s * 60e6           # micromol/min


def psat(T):
    return p_ref * np.exp(-dH / R * (1 / T - 1 / T_ref))


def ratio(p, total=P):
    """Moles of vapour per mole of carrier."""
    return p / (total - p)


p_c, p_hot = psat(T_cold), psat(T_hot)
X_c, X_hot = ratio(p_c), ratio(p_hot)

# Vapour-pressure formula against integration of the differential law
sol = solve_ivp(lambda T, lnp: [dH / (R * T**2)], (T_ref, T_hot),
                [np.log(p_ref)], rtol=1e-10, atol=1e-12)
assert abs(np.exp(sol.y[0, -1]) / p_hot - 1) < 1e-7


# Phase split from direct minimization of the Gibbs energy
def vapour_at_equilibrium(n_in, T, total):
    def gibbs(n):
        y = n / (1 + n)
        return n * np.log(y * total / psat(T)) + np.log1p(-y)
    return minimize_scalar(gibbs, bounds=(1e-9, n_in), method="bounded",
                           options={"xatol": 1e-13}).x


source_T = np.arange(330.0, 381.0, 10.0)
P_low = 25.0
for total_cold in (P, P_low):
    for T in source_T:
        n_in = ratio(psat(T))
        found = vapour_at_equilibrium(n_in, T_cold, total_cold)
        law = min(n_in, ratio(p_c, total_cold))
        assert abs(found / law - 1) < 1e-5

# Onset temperature when the cold wall is at lower total pressure
T_onset = 1 / (1 / T_cold - R / dH * np.log(P / P_low))
n_below, n_above = ratio(psat(T_onset - 0.5)), ratio(psat(T_onset + 0.5))
assert abs(vapour_at_equilibrium(n_below, T_cold, P_low) / n_below - 1) < 1e-5
assert vapour_at_equilibrium(n_above, T_cold, P_low) < 0.99 * n_above

# Sensitivity of capped delivery to cold-wall temperature
sens = dH / (R * T_cold**2) * P / (P - p_c)
h = 0.01
numeric = (np.log(vapour_at_equilibrium(X_hot, T_cold + h, P))
           - np.log(vapour_at_equilibrium(X_hot, T_cold - h, P))) / (2 * h)
assert abs(numeric / sens - 1) < 1e-3

# Laminar tube with absorbing wall: finite volumes in the radial coordinate
n = 500
face = np.linspace(0, 1, n + 1)
dx = 1 / n
weight = np.diff(face**2 - face**4 / 2)
link = face / dx
link[-1] = 2 / dx
diag = link[:-1] + link[1:]
off = -link[1:-1]
root_w = np.sqrt(weight)
mu, U = eigh_tridiagonal(diag / weight, off / (root_w[:-1] * root_w[1:]))
start = U.T @ root_w


def profile(zeta):
    return (U @ (np.exp(-mu * zeta) * start)) / root_w


def leak_numeric(zeta):
    return weight @ profile(zeta) / weight.sum()


# Lowest mode from the Kummer function
lam = brentq(lambda s: hyp1f1(0.5 - s / 4, 1, s), 2.0, 3.5)
mu1 = lam**2 / 2


def mode(x):
    return np.exp(-lam * x**2 / 2) * hyp1f1(0.5 - lam / 4, 1, lam * x**2)


def flow_weight(x):
    return 2 * x * (1 - x**2)


i0 = quad(flow_weight, 0, 1)[0]
i1 = quad(lambda x: flow_weight(x) * mode(x), 0, 1)[0]
i2 = quad(lambda x: flow_weight(x) * mode(x)**2, 0, 1)[0]
A1 = i1**2 / (i0 * i2)
D = D_atm * const.atm / (P * torr)
Q = F_mol_s * R * T_cold / (P * torr)
zeta_long, zeta_short = np.pi * D * L_long / Q, np.pi * D * L_short / Q
phi_long = A1 * np.exp(-mu1 * zeta_long)
phi_short = A1 * np.exp(-mu1 * zeta_short)
# Tolerances cover radial discretization and, for the short wall, higher modes
assert abs(mu[0] / mu1 - 1) < 1e-4
assert abs(leak_numeric(zeta_long) / phi_long - 1) < 2e-3
assert abs(leak_numeric(zeta_short) / phi_short - 1) < 2e-3


def delivery_finite(T, phi):
    p = psat(T)
    p_out = p if p <= p_c else p_c + phi * (p - p_c)
    return F_c * ratio(p_out)


rise_long = delivery_finite(T_hot, phi_long) / delivery_finite(360.0, phi_long) - 1
rise_short = delivery_finite(T_hot, phi_short) / delivery_finite(360.0, phi_short) - 1
assert abs(rise_long) < 1e-3 and rise_short > 0.3


# Wall with a stored liquid inventory, marched in time
def march(X_in, stored, minutes, dt=0.5, cells=200):
    exchange = mu1 * zeta_long / cells
    liquid = np.full(cells, stored / cells)
    outlet = []
    for _ in range(int(minutes / dt)):
        X = X_in
        for j in range(cells):
            X_new = (X + exchange * X_c) / (1 + exchange)
            uptake = F_c * dt * (X - X_new)
            if liquid[j] + uptake < 0:
                uptake = -liquid[j]
                X_new = X - uptake / (F_c * dt)
            liquid[j] += uptake
            X = X_new
        outlet.append(X)
    return np.array(outlet)


T_cool = 340.0
X_cool = ratio(psat(T_cool))
stored = 1000.0
hold = stored / (F_c * (X_c - X_cool))
out_hot = march(X_hot, 0.0, 20)
out_dry = march(X_cool, 0.0, 20)
out_wet = march(X_cool, stored, 2 * hold)
assert abs(out_hot[-1] / X_c - 1) < 1e-3
assert abs(out_dry[-1] / X_cool - 1) < 1e-9
assert abs(out_wet[int(0.3 * hold / 0.5)] / X_c - 1) < 1e-2
assert abs(out_wet[-1] / X_cool - 1) < 1e-6
half_time = 0.5 * np.argmax(out_wet < (X_c + X_cool) / 2)
assert abs(half_time / hold - 1) < 0.1


# Warming of a wall at uniform temperature by latent heat and the sensible heat
# of the carrier; the sensible heat of the precursor is left out
def heat_load(T_wall):
    return F_mol_s * ((X_hot - ratio(psat(T_wall))) * dH
                      + 3.5 * R * (T_hot - T_wall))


def warmed_wall(conductance):
    return brentq(lambda T: T - T_cold - heat_load(T) / conductance,
                  T_cold, T_hot)


G_good, G_poor = 0.5, 0.04
T_good, T_poor = warmed_wall(G_good), warmed_wall(G_poor)

# Filling of the bore by undrained liquid, spread evenly over the long wall;
# liquid collects mostly near the inlet, which can block much sooner
condensed = F_c * (X_hot - X_c)
fill_time = np.pi * radius**2 * L_long / (condensed * 1e-6 * liquid_volume)


# Fog: supersaturation in the cooling gas and classical nucleation barrier
v_mol = liquid_volume / const.N_A


def barrier(S, T):
    return (16 * np.pi * surface_tension**3 * v_mol**2
            / (3 * (kB * T)**3 * np.log(S)**2))


def droplet_energy(r_nm, S, T):
    r = r_nm * 1e-9
    return (4 * np.pi * r**2 * surface_tension / (kB * T)
            - 4 * np.pi * r**3 / 3 * np.log(S) / v_mol)


top = minimize_scalar(lambda r: -droplet_energy(r, 4.0, T_cold),
                      bounds=(0.1, 8.0), method="bounded")
assert abs(-top.fun / barrier(4.0, T_cold) - 1) < 1e-6

lewis = alpha_atm / D_atm
S_max, barrier_min = 1.0, np.inf
for z in np.geomspace(1e-3, 2.0, 100):
    gas_T = T_cold + (T_hot - T_cold) * profile(lewis * z)
    S = (p_c + (p_hot - p_c) * profile(z)) / psat(gas_T)
    S_max = max(S_max, S.max())
    ok = S > 1.05
    if ok.any():
        barrier_min = min(barrier_min, barrier(S[ok], gas_T[ok]).min())
assert S_max > 1.5 and barrier_min > 100

# Finite vapour fraction: net flow towards the wall and shrinking total flow,
# film model, short wall
N_short = mu1 * zeta_short
y_c, y_hot = p_c / P, p_hot / P
film = solve_ivp(lambda s, X: -N_short * np.log((1 - y_c) * (1 + X)),
                 (0, 1), [X_hot], rtol=1e-9, atol=1e-12).y[0, -1]
y_dilute = y_c + (y_hot - y_c) * np.exp(-N_short)
film_change = film / (y_dilute / (1 - y_dilute)) - 1

# Pressure drop: mean of the numerically solved velocity profile is 1/8
band = np.zeros((3, n))
band[0, 1:], band[1], band[2, :-1] = off, diag, off
area = np.diff(face**2) / 2
velocity = solve_banded((1, 1), band, area)
assert abs(2 * area @ velocity * 8 - 1) < 1e-4
drop = 8 * viscosity * L_long * Q / (np.pi * radius**4) / torr
density = carrier_mass * P * torr / (R * T_cold)
reynolds = density * Q / (np.pi * radius**2) * 2 * radius / viscosity

print(f"dH = {dH/1e3:.0f} kJ/mol; p_ref = {p_ref:.1f} Torr at {T_ref:.0f} K")
print(f"Total pressure = {P:.0f} Torr; cold wall = {T_cold:.0f} K")
print(f"Carrier = {sccm:.0f} sccm = {F_c:.1f} micromol/min")
print(f"Saturation pressure at cold wall = {p_c:.4f} Torr")
print(f"Capped delivery = {F_c*X_c:.2f} micromol/min")
print("Columns: T_s (K), p_s (Torr), then delivery in micromol/min:")
print("no cold spot, ideal cap, short cold section")
for T in source_T:
    print(f"{T:.0f}  {psat(T):.4f}  {F_c*ratio(psat(T)):.2f}  "
          f"{F_c*min(ratio(psat(T)), X_c):.2f}  "
          f"{delivery_finite(T, phi_short):.2f}")
print(f"Condensed at {T_hot:.0f} K source = {condensed:.1f} micromol/min")
print(f"Condensed share of evaporated = {100*(1-X_c/X_hot):.1f} %")
print(f"Capped delivery per K of cold wall = {100*sens:.2f} %/K")
print(f"Cold wall at {P_low:.0f} Torr: onset T_s = {T_onset:.2f} K")
print(f"  cap there = {F_c*ratio(p_c, P_low):.2f} micromol/min")
print(f"Graetz mode: mu1 = {mu1:.4f}, A1 = {A1:.4f}")
print(f"D at 1 atm = {D_atm*1e4:.3f} cm2/s; at {P:.0f} Torr = {D*1e4:.3f} cm2/s")
print(f"Volume flow Q = {Q*1e6:.2f} cm3/s")
print(f"Long wall {L_long*100:.0f} cm: zeta = {zeta_long:.3f}, phi = {phi_long:.2e}")
print(f"Short wall {L_short*100:.0f} cm: zeta = {zeta_short:.4f}, phi = {phi_short:.4f}")
print(f"Delivery rise, source 360 to 380 K, long = {100*rise_long:.4f} %")
print(f"Delivery rise, source 360 to 380 K, short = {100*rise_short:.1f} %")
print(f"Stored liquid = {stored:.0f} micromol; source cooled to {T_cool:.0f} K")
print(f"  hold time, formula = {hold:.1f} min")
print(f"  half-fall time, simulation = {half_time:.1f} min")
print(f"Latent and carrier heat load on wall at {T_cold:.0f} K = {heat_load(T_cold):.3f} W")
for name, G, T in (("good", G_good, T_good), ("poor", G_poor, T_poor)):
    print(f"Cooling {name}, {G:.2f} W/K: uniform wall warms by {T-T_cold:.2f} K")
    print(f"  delivery change = {100*(ratio(psat(T))/X_c-1):.1f} %")
print(f"Bore diameter = {2e3*radius:.1f} mm")
print(f"Liquid molar volume = {liquid_volume*1e6:.0f} cm3/mol")
print(f"Time to fill undrained bore, liquid spread evenly = {fill_time:.0f} min")
print(f"Heat/precursor diffusivity ratio = {lewis:.2f}")
print(f"Surface tension = {surface_tension*1e3:.0f} mN/m")
print(f"Peak supersaturation in gas = {S_max:.2f}")
print(f"Lowest fog barrier = {barrier_min:.0f} kT")
print(f"Finite vapour fraction, short-wall delivery change = {100*film_change:.1f} %")
print(f"Pressure drop, long wall = {drop:.4f} Torr")
print(f"Reynolds number = {reynolds:.1f}")
print("PASS")
```

Running it gives:

```
dH = 70 kJ/mol; p_ref = 1.0 Torr at 360 K
Total pressure = 50 Torr; cold wall = 350 K
Carrier = 50 sccm = 2230.8 micromol/min
Saturation pressure at cold wall = 0.5126 Torr
Capped delivery = 23.11 micromol/min
Columns: T_s (K), p_s (Torr), then delivery in micromol/min:
no cold spot, ideal cap, short cold section
330  0.1193  5.34  5.34  5.34
340  0.2527  11.33  11.33  11.33
350  0.5126  23.11  23.11  23.11
360  1.0000  45.53  23.11  29.32
370  1.8815  87.22  23.11  40.66
380  3.4242  164.00  23.11  60.76
Condensed at 380 K source = 140.9 micromol/min
Condensed share of evaporated = 85.9 %
Capped delivery per K of cold wall = 6.94 %/K
Cold wall at 25 Torr: onset T_s = 360.38 K
  cap there = 46.70 micromol/min
Graetz mode: mu1 = 3.6568, A1 = 0.8191
D at 1 atm = 0.050 cm2/s; at 50 Torr = 0.760 cm2/s
Volume flow Q = 16.23 cm3/s
Long wall 20 cm: zeta = 2.942, phi = 1.74e-05
Short wall 2 cm: zeta = 0.2942, phi = 0.2793
Delivery rise, source 360 to 380 K, long = 0.0083 %
Delivery rise, source 360 to 380 K, short = 107.2 %
Stored liquid = 1000 micromol; source cooled to 340 K
  hold time, formula = 84.9 min
  half-fall time, simulation = 87.5 min
Latent and carrier heat load on wall at 350 K = 0.197 W
Cooling good, 0.50 W/K: uniform wall warms by 0.39 K
  delivery change = 2.8 %
Cooling poor, 0.04 W/K: uniform wall warms by 4.55 K
  delivery change = 36.7 %
Bore diameter = 5.0 mm
Liquid molar volume = 300 cm3/mol
Time to fill undrained bore, liquid spread evenly = 93 min
Heat/precursor diffusivity ratio = 5.60
Surface tension = 25 mN/m
Peak supersaturation in gas = 4.94
Lowest fog barrier = 222 kT
Finite vapour fraction, short-wall delivery change = 4.9 %
Pressure drop, long wall = 0.0317 Torr
Reynolds number = 13.3
PASS
```
